# Jellium Work Functions from Smith's One-Parameter Surface Profile: a program that tests the result

```python
"""Jellium surface: one-parameter exponential profile against Kohn-Sham slabs.

Result under test (atomic units): for the electron density
    n(x) = n0*(1 - exp(beta*x)/2) for x < 0,   n0*exp(-beta*x)/2 for x > 0
the surface energy is sigma = A/beta + B*beta + C/beta**3, its minimum is at
    beta**2 = (A + sqrt(A**2 + 12*B*C)) / (2*B),
and the work function is W = D - mu, with barrier D = 4*pi*n0/beta**2.
n0: background density; rs: density parameter in bohr; A: local energies
(Thomas-Fermi, Dirac exchange, Wigner correlation); B: one ninth of the
von Weizsaecker energy; C: electrostatics; mu: bulk chemical potential
measured from the bulk electrostatic potential energy.
The reference is a self-consistent Kohn-Sham calculation of thick jellium
slabs with the same exchange and correlation.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar, brentq
from scipy.special import binom

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
PI = np.pi
C_KIN = 0.3 * (3 * PI**2) ** (2 / 3)
C_EXC = 0.75 * (3 / PI) ** (1 / 3)
RS_UNIT = (3 / (4 * PI)) ** (1 / 3)      # rs = RS_UNIT / n**(1/3)


def density(rs):
    return 3 / (4 * PI * rs**3)


def correlation_density(n):
    return -0.44 * n ** (4 / 3) / (RS_UNIT + 7.8 * n ** (1 / 3))


def energy_density(n):
    return (C_KIN * n ** (5 / 3) - C_EXC * n ** (4 / 3)
            + correlation_density(n))


def xc_potential(n):
    n = np.maximum(n, 1e-18)
    rs = RS_UNIT / n ** (1 / 3)
    return (-(3 * n / PI) ** (1 / 3)
            - 0.44 * (4 * rs / 3 + 7.8) / (rs + 7.8) ** 2)


def bulk_mu(n):
    return 0.5 * (3 * PI**2 * n) ** (2 / 3) + float(xc_potential(n))


def power_coefficient(p):
    k = np.arange(1, 61)
    return 2**-p / p + np.sum((-1.0) ** k * binom(p, k) / (k * 2.0**k))


def smith(rs):
    """Closed-form minimum; returns a dictionary in atomic units."""
    n0 = density(rs)
    kin = C_KIN * n0 ** (5 / 3) * power_coefficient(5 / 3)
    exc = -C_EXC * n0 ** (4 / 3) * power_coefficient(4 / 3)
    cor = quad(lambda t: (correlation_density(n0 * (1 - t))
                          - correlation_density(n0)
                          + correlation_density(n0 * t)) / t,
               0, 0.5, epsabs=1e-13, epsrel=1e-9)[0]
    a = kin + exc + cor
    b = n0 * np.log(2) / 72
    c = PI * n0**2 / 2
    beta = np.sqrt((a + np.sqrt(a * a + 12 * b * c)) / (2 * b))
    barrier = 4 * PI * n0 / beta**2
    return dict(n0=n0, kin=kin, exc=exc, cor=cor, a=a, b=b, c=c, beta=beta,
                barrier=barrier, mu=bulk_mu(n0), work=barrier - bulk_mu(n0),
                sigma=a / beta + b * beta + c / beta**3)


def direct_surface(beta, n0):
    """Surface energy and barrier by integrating the profile in space."""
    s = np.linspace(0, 40, 8001) / beta      # distance from the edge
    inside = n0 * (1 - np.exp(-beta * s) / 2)
    outside = n0 * np.exp(-beta * s) / 2
    energy = simpson(energy_density(inside) - energy_density(n0)
                     + energy_density(outside), x=s)
    barrier = 0.0
    for n, charge in ((inside, n0 - inside), (outside, outside)):
        slope = np.gradient(n, s, edge_order=2)
        energy += simpson(slope**2 / n, x=s) / 72
        enclosed = cumulative_trapezoid(charge, s, initial=0)
        field = 4 * PI * (enclosed[-1] - enclosed)
        energy += simpson(field**2, x=s) / (8 * PI)
        barrier += simpson(field, x=s)
    return energy, barrier


def kohn_sham_slab(rs, half_width, step=0.12):
    """Slab of half width half_width (in Fermi wavelengths).

    Returns work function, vacuum-minus-edge and vacuum-minus-interior
    electrostatic potential energy of an electron (hartree).
    """
    n0 = density(rs)
    kf = (3 * PI**2 * n0) ** (1 / 3)
    wavelength = 2 * PI / kf
    a = half_width * wavelength
    cells = int(round(a / (step * rs)))
    h = a / cells
    pad = int(np.ceil(16 / h))
    index = np.arange(-cells - pad, cells + pad + 1)
    x = index * h
    gap = np.abs(index[:, None] - index[None, :])
    unit = np.eye(len(x))
    # sinc-function representation of -1/2 d^2/dx^2
    kinetic = (1.0 - 2.0 * (gap % 2)) / (h * np.maximum(gap, 1)) ** 2
    np.fill_diagonal(kinetic, PI**2 / (6 * h**2))
    # planar Coulomb kernel; unit/6 corrects the sum for the kink of |x-x'|
    coulomb = -2 * PI * h**2 * (gap + unit / 6)
    background = np.where(np.abs(x) < a, 2 * PI * n0 * (x**2 + a**2),
                          4 * PI * n0 * a * np.abs(x))
    screening = np.sqrt(4 * kf / PI)
    damp = unit - np.tanh(screening * h / 2) * np.exp(-screening * h * gap)
    depth = np.abs(x) - a
    tail = np.exp(-smith(rs)["beta"] * np.abs(depth)) / 2
    n = n0 * np.where(depth < 0, 1 - tail, tail)
    levels = 24
    old_n, old_f, diff_n, diff_f = None, None, [], []
    for _ in range(200):
        electrostatic = background + coulomb @ n
        e, c = eigh(kinetic + np.diag(electrostatic + xc_potential(n)),
                    subset_by_index=[0, levels - 1])
        # the true filling gives the lowest trial Fermi level
        fermi = np.min((PI * n0 * 2 * a + np.cumsum(e))
                       / np.arange(1, levels + 1))
        new_n = (c**2 @ np.maximum(fermi - e, 0)) / (PI * h)
        residual = new_n - n
        if np.max(np.abs(residual)) < 1e-6 * n0:
            break
        f = damp @ residual
        if old_n is not None:
            diff_n = (diff_n + [n - old_n])[-6:]
            diff_f = (diff_f + [f - old_f])[-6:]
        old_n, old_f = n, f
        n = n + 0.6 * f
        if diff_n:
            dn, df = np.array(diff_n).T, np.array(diff_f).T
            weights = np.linalg.lstsq(df, f, rcond=1e-10)[0]
            n = n - (dn + 0.6 * df) @ weights
    else:
        raise AssertionError("Kohn-Sham iteration did not converge")
    edge = electrostatic[index == cells][0]
    centre = np.abs(x) <= 2 * wavelength + 1e-9
    interior = np.trapezoid(electrostatic[centre], x[centre]) if hasattr(
        np, "trapezoid") else np.trapz(electrostatic[centre], x[centre])
    interior /= x[centre][-1] - x[centre][0]
    return np.array([-fermi, -edge, -interior])


rs_values = [2.0, 3.0, 4.0, 5.0, 6.0]
trial, reference, spread = {}, {}, {}
edge_error, barrier_error = [], []
for rs in rs_values:
    r = trial[rs] = smith(rs)
    n0 = r["n0"]
    # closed form against integration in space and direct minimization
    for beta in (0.7 * r["beta"], r["beta"], 1.6 * r["beta"]):
        energy, barrier = direct_surface(beta, n0)
        parts = [r["a"] / beta, r["b"] * beta, r["c"] / beta**3]
        assert abs(energy - sum(parts)) < 1e-4 * sum(map(abs, parts))
        assert abs(barrier * beta**2 / (4 * PI * n0) - 1) < 1e-4
    best = minimize_scalar(lambda q: direct_surface(q, n0)[0],
                           bounds=(0.3, 4.0), method="bounded",
                           options={"xatol": 1e-7})
    assert abs(best.x / r["beta"] - 1) < 1e-3
    d = 1e-4 * n0
    slope = (energy_density(n0 + d) - energy_density(n0 - d)) / (2 * d)
    assert abs(slope - r["mu"]) < 1e-6
    # two thicknesses a quarter wavelength apart: size effects largely cancel
    slabs = [kohn_sham_slab(rs, w) for w in (4.0, 4.125)]
    reference[rs] = (slabs[0] + slabs[1]) / 2
    spread[rs] = abs(slabs[0][0] - slabs[1][0]) * EV
    assert spread[rs] < 0.05
    work, to_edge, to_interior = reference[rs]
    barrier_error.append(abs(to_interior - work - r["mu"]) * EV)
    edge_error.append(abs(to_edge - work - energy_density(n0) / n0) * EV)
    assert barrier_error[-1] < 0.05 and edge_error[-1] < 0.05
    assert abs(r["work"] - work) * EV < 0.5

grid_change = abs(kohn_sham_slab(4.0, 4.0, 0.08)[0]
                  - kohn_sham_slab(4.0, 4.0)[0]) * EV
assert grid_change < 0.01


def edge_rule(rs):
    """n0 * d(energy per electron)/dn, from the bulk functional."""
    n0 = density(rs)
    return bulk_mu(n0) - energy_density(n0) / n0


rs_zero = brentq(edge_rule, 3, 6)
assert edge_rule(2.0) > 0 > edge_rule(6.0)

r = trial[4.0]
beta = r["beta"]
area = EV / ANG**2
print("Worked case rs = 4 (rs in bohr)")
print(f"rs in angstrom: {4 * ANG:.4f} angstrom")
print(f"background density n0: {r['n0'] / ANG**3:.6f} angstrom^-3")
print(f"C_p for p=5/3: {power_coefficient(5/3):.5f} (no unit)")
print(f"C_p for p=4/3: {power_coefficient(4/3):.5f} (no unit)")
for key, name in (("kin", "A kinetic"), ("exc", "A exchange"),
                  ("cor", "A correlation"), ("a", "A total")):
    print(f"{name}: {r[key] * EV / ANG**3:.6f} eV/angstrom^3")
print(f"B: {r['b'] * EV / ANG:.7f} eV/angstrom")
print(f"C: {r['c'] * EV / ANG**5:.6f} eV/angstrom^5")
print(f"beta: {beta / ANG:.4f} angstrom^-1")
print(f"decay length 1/beta: {ANG / beta:.4f} angstrom")
for key, name in (("kin", "kinetic"), ("exc", "exchange"),
                  ("cor", "correlation")):
    print(f"sigma {name}: {r[key] / beta * area:.6f} eV/angstrom^2")
print(f"sigma gradient: {r['b'] * beta * area:.6f} eV/angstrom^2")
print(f"sigma electrostatic: {r['c'] / beta**3 * area:.6f} eV/angstrom^2")
print(f"sigma total: {r['sigma'] * area:.6f} eV/angstrom^2")
print("Work functions: beta in angstrom^-1, the rest in eV")
print("rs  beta   D_Smith  mu      W_Smith  W_KS   Smith-KS")
for rs in rs_values:
    r, work = trial[rs], reference[rs][0]
    print(f"{rs:.0f}  {r['beta'] / ANG:.3f}  {r['barrier'] * EV:7.3f} "
          f"{r['mu'] * EV:7.3f}  {r['work'] * EV:6.3f}  {work * EV:6.2f}"
          f"  {(r['work'] - work) * EV:6.2f}")
print("Potential energy v(edge)-v(bulk) in eV")
print("rs  Smith D/2  rule n0*eps'  KS slab")
for rs in rs_values:
    ks_inner = reference[rs][2] - reference[rs][1]
    print(f"{rs:.0f}  {trial[rs]['barrier'] / 2 * EV:7.3f}  "
          f"{edge_rule(rs) * EV:9.3f}  {ks_inner * EV:9.2f}")
print(f"rs where n0*eps' vanishes: {rs_zero:.3f} bohr")
gaps = [abs(trial[q]["work"] - reference[q][0]) * EV for q in rs_values]
print(f"largest |W_Smith-W_KS|: {max(gaps):.2f} eV")
print(f"mean |W_Smith-W_KS|: {np.mean(gaps):.2f} eV")
print(f"KS change between thicknesses, max: {max(spread.values()):.4f} eV")
print(f"KS change on finer grid, rs=4: {grid_change:.5f} eV")
print(f"KS misfit of W = D - mu, max: {max(barrier_error):.4f} eV")
print(f"KS misfit of edge theorem, max: {max(edge_error):.4f} eV")
print("OK")
```

It prints:

```
Worked case rs = 4 (rs in bohr)
rs in angstrom: 2.1167 angstrom
background density n0: 0.025173 angstrom^-3
C_p for p=5/3: -0.57193 (no unit)
C_p for p=4/3: -0.33878 (no unit)
A kinetic: -0.027055 eV/angstrom^3
A exchange: 0.026580 eV/angstrom^3
A correlation: 0.003855 eV/angstrom^3
A total: 0.003380 eV/angstrom^3
B: 0.0018466 eV/angstrom
C: 0.014333 eV/angstrom^5
beta: 2.4139 angstrom^-1
decay length 1/beta: 0.4143 angstrom
sigma kinetic: -0.011208 eV/angstrom^2
sigma exchange: 0.011011 eV/angstrom^2
sigma correlation: 0.001597 eV/angstrom^2
sigma gradient: 0.004457 eV/angstrom^2
sigma electrostatic: 0.001019 eV/angstrom^2
sigma total: 0.006877 eV/angstrom^2
Work functions: beta in angstrom^-1, the rest in eV
rs  beta   D_Smith  mu      W_Smith  W_KS   Smith-KS
2  2.351    6.591   2.912   3.680    3.89   -0.21
3  2.317    2.011  -1.184   3.196    3.50   -0.31
4  2.414    0.782  -2.153   2.935    3.07   -0.14
5  2.492    0.375  -2.377   2.753    2.71    0.04
6  2.519    0.213  -2.372   2.585    2.42    0.17
Potential energy v(edge)-v(bulk) in eV
rs  Smith D/2  rule n0*eps'  KS slab
2    3.296      2.850       2.85
3    1.006      0.739       0.74
4    0.391      0.099       0.10
5    0.188     -0.151      -0.15
6    0.106     -0.262      -0.26
rs where n0*eps' vanishes: 4.301 bohr
largest |W_Smith-W_KS|: 0.31 eV
mean |W_Smith-W_KS|: 0.17 eV
KS change between thicknesses, max: 0.0333 eV
KS change on finer grid, rs=4: 0.00541 eV
KS misfit of W = D - mu, max: 0.0002 eV
KS misfit of edge theorem, max: 0.0004 eV
OK
```
